# A failing check and its repair

Subject: Which Mass Sets the Ballistic Current of an Elliptical Valley?.

```python
"""Saturated ballistic current of an elliptical valley in a planar channel.
Result under test (atomic units, energies from the barrier-top subband edge):
  J    = g sqrt(my) kT^(3/2) F_1/2(eta) / (2 pi)^(3/2)   (no transport mass)
  n+   = g sqrt(mx my) kT F_0(eta) / (4 pi)
  vinj = J/n+ = sqrt(2 kT/(pi mx)) F_1/2(eta) / F_0(eta)
mx: transport mass, my: transverse mass, g: spin times valley degeneracy,
eta = mu/kT, mu: source Fermi level, F_j: normalized Fermi-Dirac integral,
J: current per width, n+: density of right-moving carriers."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit, gamma

pc = sc.physical_constants
HA = pc["Hartree energy in eV"][0]
A0 = pc["Bohr radius"][0]
NM = 1e-9 / A0
V_CM = pc["atomic unit of velocity"][0] * 100
J_MA_UM = pc["atomic unit of current"][0] / A0 / 1000
N_CM2 = 1e-4 / A0**2
C_UF = sc.e / (A0**2 * HA) * 100
KB_EV = sc.k / sc.e
G = 2.0


def fermi_integral(j, eta):
    top = np.sqrt(max(eta, 0.0) + 40.0)
    mid = np.sqrt(max(eta, 0.0))
    def g(t):
        return 2 * t**(2 * j + 1) * expit(eta - t * t)
    total = quad(g, 0, mid, limit=200)[0] + quad(g, mid, top, limit=200)[0]
    return total / gamma(j + 1)


def current(my, mu, kt):
    return G * np.sqrt(my) * kt**1.5 * fermi_integral(0.5, mu / kt) / (2 * np.pi)**1.5


def density(mx, my, mu, kt):
    return G * np.sqrt(mx * my) * kt * np.logaddexp(0, mu / kt) / (4 * np.pi)


def velocity(mx, mu, kt):
    eta = mu / kt
    ratio = fermi_integral(0.5, eta) / np.logaddexp(0, eta)
    return np.sqrt(2 * kt / (np.pi * mx)) * ratio


def brute(energy, box_mx, box_my, mu, kt, n=1000):
    """Current and density summed in k space over states with v_x > 0."""
    emax = max(mu, 0.0) + 25 * kt
    kxm = 1.25 * np.sqrt(2 * box_mx * emax)
    kym = 1.25 * np.sqrt(2 * box_my * emax)
    unit = (np.arange(n) + 0.5) / n * 2 - 1
    kx, ky = kxm * unit[:, None], kym * unit[None, :]
    d = 1e-4 * kxm
    v = (energy(kx + d, ky) - energy(kx - d, ky)) / (2 * d)
    occ = expit((mu - energy(kx, ky)) / kt) * (v > 0)
    cell = (2 * kxm / n) * (2 * kym / n) * G / (2 * np.pi)**2
    return np.sum(v * occ) * cell, np.sum(occ) * cell


def ellipse(mx, my):
    return lambda kx, ky: kx**2 / (2 * mx) + ky**2 / (2 * my)


def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b, tol)


# Example inputs
m_ac, m_zz = 0.15, 1.2
temp, mu_ev = 300.0, 0.10
kt, mu = KB_EV * temp / HA, mu_ev / HA
eta = mu / kt

# Main formulas against the defining k-space sums, several masses and levels
for mx, my in ((m_ac, m_zz), (m_zz, m_ac), (4 * m_ac, m_zz)):
    for level in (-0.05 / HA, mu):
        jb, nb = brute(ellipse(mx, my), mx, my, level, kt)
        close(jb, current(my, level, kt), 2e-4)
        close(nb, density(mx, my, level, kt), 2e-4)
        close(jb / nb, velocity(mx, level, kt), 4e-4)

# Nondegenerate and degenerate limits against the k-space sums
jb, nb = brute(ellipse(m_ac, m_zz), m_ac, m_zz, -0.3 / HA, kt)
close(jb / nb, np.sqrt(2 * kt / (np.pi * m_ac)), 4e-4)
jb, nb = brute(ellipse(m_ac, m_zz), m_ac, m_zz, mu, mu / 100)
close(jb, G * np.sqrt(2 * m_zz) * mu**1.5 / (3 * np.pi**2), 1e-3)
close(jb / nb, 4 / (3 * np.pi) * np.sqrt(2 * mu / m_ac), 1e-3)

# Rotated ellipse: transverse mass-tensor and longitudinal inverse-mass elements
def rotated(angle):
    c, s = np.cos(angle), np.sin(angle)
    base = ellipse(m_ac, m_zz)
    band = lambda kx, ky: base(c * kx + s * ky, -s * kx + c * ky)
    return band, m_ac * s * s + m_zz * c * c, 1 / (c * c / m_ac + s * s / m_zz)

for degrees in (10, 35):
    band, m_trans, m_long = rotated(np.radians(degrees))
    jb, nb = brute(band, m_zz, m_zz, mu, kt, 1400)
    close(jb, current(m_trans, mu, kt), 5e-4)
    close(jb / nb, velocity(m_long, mu, kt), 1e-3)

# Finite width with hard side walls: explicit sum over transverse modes
width = 100 * NM
modes = (np.arange(1, 3000) * np.pi / width)**2 / (2 * m_zz)
i_modes = G / (2 * np.pi) * kt * np.sum(np.logaddexp(0, (mu - modes) / kt))
half_mode = G / (4 * np.pi) * kt * np.logaddexp(0, eta)
close(i_modes, current(m_zz, mu, kt) * width - half_mode, 1e-6)
open_modes = int(np.sum(modes < mu))

# Nonparabolicity along the armchair axis only
alpha_ev = 0.5
alpha = alpha_ev * HA
def bent(k, m):
    return (np.sqrt(1 + 2 * alpha * k * k / m) - 1) / (2 * alpha)

j_ac, j_zz = current(m_zz, mu, kt), current(m_ac, mu, kt)
v_ac, v_zz = velocity(m_ac, mu, kt), velocity(m_zz, mu, kt)
n_plus = density(m_ac, m_zz, mu, kt)
jn_ac, nn_ac = brute(lambda x, y: bent(x, m_ac) + y * y / (2 * m_zz),
                     m_ac, m_zz, mu, kt)
jn_zz, nn_zz = brute(lambda x, y: x * x / (2 * m_zz) + bent(y, m_ac),
                     m_zz, m_ac, mu, kt)
close(jn_ac, j_ac, 2e-4)
assert jn_zz > 1.005 * j_zz and nn_ac > 1.005 * n_plus

# Fixed density: local power laws in the two masses, by finite differences
def s_factor(x):
    return (fermi_integral(-0.5, x) * np.logaddexp(0, x)
            / (fermi_integral(0.5, x) * expit(x)))

def level_at_density(mx, my, n):
    return kt * np.log(np.expm1(4 * np.pi * n / (G * np.sqrt(mx * my) * kt)))

def j_fixed_n(mx, my):
    return current(my, level_at_density(mx, my, n_plus), kt)

s = s_factor(eta)
h = 1e-3
up, down = np.exp(h), np.exp(-h)
slope_x = np.log(j_fixed_n(m_ac * up, m_zz) / j_fixed_n(m_ac * down, m_zz)) / (2 * h)
slope_y = np.log(j_fixed_n(m_ac, m_zz * up) / j_fixed_n(m_ac, m_zz * down)) / (2 * h)
assert abs(slope_x + s / 2) < 1e-4
assert abs(slope_y - (1 - s) / 2) < 1e-4
assert abs(s_factor(-10.0) - 1) < 1e-3 and abs(s_factor(60.0) - 1.5) < 1e-2

# Quantum capacitance and the gate-controlled case
eot_nm, eps_ox = 1.0, 3.9
c_ox = eps_ox / (4 * np.pi * eot_nm * NM)
c_q = G * np.sqrt(m_ac * m_zz) * expit(eta) / (4 * np.pi)
dm = 0.002 / HA
n_hi = brute(ellipse(m_ac, m_zz), m_ac, m_zz, mu + dm, kt)[1]
n_lo = brute(ellipse(m_ac, m_zz), m_ac, m_zz, mu - dm, kt)[1]
close((n_hi - n_lo) / (2 * dm), c_q, 2e-3)
drive = mu + n_plus / c_ox
mx4 = 4 * m_ac
mu_gate = brentq(lambda u: u + density(mx4, m_zz, u, kt) / c_ox - drive,
                 -0.5 / HA, 0.5 / HA)
mu_dens = level_at_density(mx4, m_zz, n_plus)
ratio_gate = current(m_zz, mu_gate, kt) / j_ac
ratio_dens = current(m_zz, mu_dens, kt) / j_ac
ratio_level = brute(ellipse(mx4, m_zz), mx4, m_zz, mu, kt)[0] / j_ac
assert ratio_dens < ratio_gate < ratio_level

# Transmission of a parabolic barrier top from the Schroedinger equation
def barrier_transmission(eps, edge=15.0):
    k = np.sqrt(edge**2 + 2 * eps)
    slope = edge / k
    psi = 1 / np.sqrt(k) + 0j
    start = [psi, (1j * k - slope / (2 * k)) * psi]
    sol = solve_ivp(lambda x, y: [y[1], -(x * x + 2 * eps) * y[0]],
                    (edge, -edge), start, method="DOP853", rtol=1e-9, atol=1e-11)
    f, df = sol.y[:, -1]
    incoming = (df - slope / (2 * k) * f + 1j * k * f) / (2j * k)
    return 1 / (k * abs(incoming)**2)

for eps in (-0.3, 0.0, 0.2):
    close(barrier_transmission(eps), expit(2 * np.pi * eps), 2e-3)

# Tunnelling and over-barrier reflection; barrier falls by kT within ell
ell_nm = 5.0
curvature = 2 * kt / (ell_nm * NM)**2

def tunnel_current(mx, my):
    omega = np.sqrt(curvature / mx)
    ex = np.linspace(-0.4, 0.9, 4001) / HA
    ky = np.linspace(0, np.sqrt(2 * my * 0.9 / HA), 501)
    occ = expit((mu - ex[:, None] - ky[None, :]**2 / (2 * my)) / kt)
    line = 2 * np.trapezoid(occ, ky, axis=1) if hasattr(np, "trapezoid") \
        else 2 * np.trapz(occ, ky, axis=1)
    weight = expit(2 * np.pi * ex / omega) * line
    area = np.sum((weight[1:] + weight[:-1]) / 2 * np.diff(ex))
    return G / (4 * np.pi**2) * area, omega

jt_ac, om_ac = tunnel_current(m_ac, m_zz)
jt_zz, om_zz = tunnel_current(m_zz, m_ac)
jt_heavy = tunnel_current(1e6, m_zz)[0]
close(jt_heavy, j_ac, 1e-3)  # a very heavy particle must recover the sharp step

# Backscattering: two-stream equations solved by a matrix exponential
mobility = 150.0
v_diff = np.sqrt(2 * kt / (np.pi * m_ac)) * fermi_integral(-0.5, eta) / expit(eta)
dj = current(m_zz, mu + dm, kt) - current(m_zz, mu - dm, kt)
dn = density(m_ac, m_zz, mu + dm, kt) - density(m_ac, m_zz, mu - dm, kt)
close(dj / dn, v_diff, 2e-3)
diffusion = mobility * HA * n_plus / c_q
mfp_nm = 2 * diffusion / (v_diff * V_CM) * 1e7
trans = mfp_nm / (mfp_nm + ell_nm)
flow = expm(np.array([[-1.0, 1.0], [-1.0, 1.0]]) * ell_nm / mfp_nm)
back = -flow[1, 0] / flow[1, 1]
close(1 - back, trans, 1e-9)
close((1 - back) * ell_nm / (2 * back), mfp_nm / 2, 1e-9)

# Remaining neglected effects
vd = 0.5
drain_loss = current(m_zz, mu - vd / HA, kt) / j_ac
warm = 360.0
j_warm = current(m_zz, mu, KB_EV * warm / HA)
_, mt10, ml10 = rotated(np.radians(10))
field = 4 * np.pi * n_plus / eps_ox * HA / A0 / 1e8

def pct(a, b):
    return 100 * (a / b - 1)

print(f"Armchair mass: {m_ac:.2f} m_e")
print(f"Zigzag mass: {m_zz:.2f} m_e")
print(f"Spin times valley degeneracy: {G:.0f} (no unit)")
print(f"Temperature: {temp:.0f} K")
print(f"Thermal energy kT: {kt*HA:.5f} eV")
print(f"Fermi level above barrier-top edge: {mu_ev:.2f} eV")
print(f"eta: {eta:.4f} (no unit)")
print(f"F_1/2(eta): {fermi_integral(0.5, eta):.4f} (no unit)")
print(f"F_0(eta): {np.logaddexp(0, eta):.4f} (no unit)")
print(f"Right-moving density, both directions: {n_plus*N_CM2:.3e} cm^-2")
print(f"Current, armchair transport: {j_ac*J_MA_UM:.3f} mA/um")
print(f"Current, armchair transport: {j_ac:.4e} atomic units")
print(f"Current, zigzag transport: {j_zz*J_MA_UM:.3f} mA/um")
print(f"Current ratio armchair/zigzag: {j_ac/j_zz:.4f} (no unit)")
print(f"Injection velocity, armchair: {v_ac*V_CM:.3e} cm/s")
print(f"Injection velocity, armchair: {v_ac:.4f} atomic units")
print(f"Injection velocity, zigzag: {v_zz*V_CM:.3e} cm/s")
print(f"Transport mass x4, fixed level, current ratio: {ratio_level:.4f} (k sum)")
print(f"  same, density ratio: {density(mx4, m_zz, mu, kt)/n_plus:.4f} (no unit)")
print(f"  same, velocity ratio: {velocity(mx4, mu, kt)/v_ac:.4f} (no unit)")
print(f"Transport mass x4, fixed gate, current ratio: {ratio_gate:.4f} (no unit)")
print(f"  same, new Fermi level: {mu_gate*HA:.4f} eV")
print(f"Transport mass x4, fixed density, current ratio: {ratio_dens:.4f} (no unit)")
print(f"  same, new Fermi level: {mu_dens*HA:.4f} eV")
print(f"Degeneracy factor s: {s:.4f} (no unit)")
print(f"Fixed-density exponent of transport mass: {slope_x:.4f} (no unit)")
print(f"Fixed-density exponent of transverse mass: {slope_y:.4f} (no unit)")
print(f"Equivalent oxide thickness: {eot_nm:.1f} nm")
print(f"Oxide relative permittivity: {eps_ox:.1f} (no unit)")
print(f"Oxide capacitance: {c_ox*C_UF:.2f} uF/cm2")
print(f"Quantum capacitance: {c_q*C_UF:.2f} uF/cm2")
print(f"Oxide field, no reflected carriers: {field:.2f} MV/cm")
print(f"Drain bias: {vd:.1f} V")
print(f"Current lost to drain injection: {100*drain_loss:.2e} %")
print(f"10 degree misalignment, current change: {pct(current(mt10, mu, kt), j_ac):.2f} %")
print(f"  same, velocity change: {pct(velocity(ml10, mu, kt), v_ac):.2f} %")
print(f"Open modes in 100 nm width, armchair: {open_modes} (no unit)")
print(f"  same, current change by side walls: {pct(i_modes, j_ac*width):.2f} %")
print(f"Current change at {warm:.0f} K, same level: {pct(j_warm, j_ac):.2f} %")
print(f"Armchair nonparabolicity: {alpha_ev:.1f} eV^-1")
print(f"  armchair transport, current change: {pct(jn_ac, j_ac):.3f} %")
print(f"  armchair transport, velocity change: {pct(jn_ac/nn_ac, v_ac):.2f} %")
print(f"  zigzag transport, current change: {pct(jn_zz, j_zz):.2f} %")
print(f"  zigzag transport, velocity change: {pct(jn_zz/nn_zz, v_zz):.2f} %")
print(f"Length over which barrier falls by kT: {ell_nm:.1f} nm")
print(f"Barrier energy hbar*omega, armchair: {om_ac*HA:.4f} eV")
print(f"Barrier energy hbar*omega, zigzag: {om_zz*HA:.4f} eV")
print(f"Current change by barrier transmission, armchair: {pct(jt_ac, j_ac):.2f} %")
print(f"Current change by barrier transmission, zigzag: {pct(jt_zz, j_zz):.2f} %")
print(f"Rough armchair mobility: {mobility:.0f} cm2/Vs")
print(f"Diffusion coefficient: {diffusion:.2f} cm2/s")
print(f"Velocity dJ/dn+, armchair: {v_diff*V_CM:.3e} cm/s")
print(f"Backscattering mean free path: {mfp_nm:.2f} nm")
print(f"Transmission with scattering, one mean free path, no return past ell: {trans:.3f} (no unit)")
print(f"Current at that transmission, same level, armchair: {trans*j_ac*J_MA_UM:.3f} mA/um")
print(f"Mean velocity at that transmission, equal stream speeds: {v_ac*V_CM*(1-back)/(1+back):.3e} cm/s")
print("PASS")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 202, in <module>
    close(jt_heavy, j_ac, 1e-3)  # a very heavy particle must recover the sharp step
    ^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 70, in close
    assert abs(a / b - 1) < tol, (a, b, tol)
           ^^^^^^^^^^^^^^^^^^^^
AssertionError: (np.float64(2.539148917072632e-05), np.float64(2.536191729882063e-05), 0.001)
```

The author's reading of the failure: The integration over longitudinal energy in `tunnel_current` was at fault: for a very heavy particle the transmission is a sharp step at zero energy, and the old grid had no node there, so about 0.09 meV too much was counted, which accounts for the 0.12 % excess. The grid now has a node exactly at zero, where the transmission is one half, and a finer step of 0.25 meV. The physics and the tested quantity are unchanged, and the tolerance of the failed test is tightened from 1e-3 to 1e-4. One printed label that lacked its unit note is also corrected.

The change:

```diff
@@ -188,11 +188,13 @@
 def tunnel_current(mx, my):
     omega = np.sqrt(curvature / mx)
-    ex = np.linspace(-0.4, 0.9, 4001) / HA
+    # -0.4 to 0.9 eV with a node exactly at the barrier top, where T = 1/2
+    step = 0.00025 / HA
+    ex = np.arange(-1600, 3601) * step
     ky = np.linspace(0, np.sqrt(2 * my * 0.9 / HA), 501)
     occ = expit((mu - ex[:, None] - ky[None, :]**2 / (2 * my)) / kt)
-    line = 2 * np.trapezoid(occ, ky, axis=1) if hasattr(np, "trapezoid") \
-        else 2 * np.trapz(occ, ky, axis=1)
+    dky = ky[1] - ky[0]
+    line = 2 * dky * (occ.sum(axis=1) - (occ[:, 0] + occ[:, -1]) / 2)
     weight = expit(2 * np.pi * ex / omega) * line
-    area = np.sum((weight[1:] + weight[:-1]) / 2 * np.diff(ex))
+    area = step * (weight.sum() - (weight[0] + weight[-1]) / 2)
     return G / (4 * np.pi**2) * area, omega
 
@@ -200,5 +202,5 @@
 jt_zz, om_zz = tunnel_current(m_zz, m_ac)
 jt_heavy = tunnel_current(1e6, m_zz)[0]
-close(jt_heavy, j_ac, 1e-3)  # a very heavy particle must recover the sharp step
+close(jt_heavy, j_ac, 1e-4)  # a very heavy particle must recover the sharp step
 
 # Backscattering: two-stream equations solved by a matrix exponential
@@ -244,5 +246,5 @@
 print(f"Injection velocity, armchair: {v_ac:.4f} atomic units")
 print(f"Injection velocity, zigzag: {v_zz*V_CM:.3e} cm/s")
-print(f"Transport mass x4, fixed level, current ratio: {ratio_level:.4f} (k sum)")
+print(f"Transport mass x4, fixed level, current ratio: {ratio_level:.4f} (no unit)")
 print(f"  same, density ratio: {density(mx4, m_zz, mu, kt)/n_plus:.4f} (no unit)")
 print(f"  same, velocity ratio: {velocity(mx4, mu, kt)/v_ac:.4f} (no unit)")
```

Output now:

```
Armchair mass: 0.15 m_e
Zigzag mass: 1.20 m_e
Spin times valley degeneracy: 2 (no unit)
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Fermi level above barrier-top edge: 0.10 eV
eta: 3.8682 (no unit)
F_1/2(eta): 6.2261 (no unit)
F_0(eta): 3.8889 (no unit)
Right-moving density, both directions: 8.909e+12 cm^-2
Current, armchair transport: 3.175 mA/um
Current, armchair transport: 2.5362e-05 atomic units
Current, zigzag transport: 1.122 mA/um
Current ratio armchair/zigzag: 2.8284 (no unit)
Injection velocity, armchair: 2.224e+07 cm/s
Injection velocity, armchair: 0.1017 atomic units
Injection velocity, zigzag: 7.863e+06 cm/s
Transport mass x4, fixed level, current ratio: 1.0000 (no unit)
  same, density ratio: 2.0000 (no unit)
  same, velocity ratio: 0.5000 (no unit)
Transport mass x4, fixed gate, current ratio: 0.4641 (no unit)
  same, new Fermi level: 0.0529 eV
Transport mass x4, fixed density, current ratio: 0.4056 (no unit)
  same, new Fermi level: 0.0463 eV
Degeneracy factor s: 1.3677 (no unit)
Fixed-density exponent of transport mass: -0.6839 (no unit)
Fixed-density exponent of transverse mass: -0.1839 (no unit)
Equivalent oxide thickness: 1.0 nm
Oxide relative permittivity: 3.9 (no unit)
Oxide capacitance: 3.45 uF/cm2
Quantum capacitance: 13.91 uF/cm2
Oxide field, no reflected carriers: 4.13 MV/cm
Drain bias: 0.5 V
Current lost to drain injection: 3.06e-06 %
10 degree misalignment, current change: -1.33 %
  same, velocity change: -1.33 %
Open modes in 100 nm width, armchair: 56 (no unit)
  same, current change by side walls: -1.23 %
Current change at 360 K, same level: 3.68 %
Armchair nonparabolicity: 0.5 eV^-1
  armchair transport, current change: 0.001 %
  armchair transport, velocity change: -2.19 %
  zigzag transport, current change: 1.91 %
  zigzag transport, velocity change: -0.32 %
Length over which barrier falls by kT: 5.0 nm
Barrier energy hbar*omega, armchair: 0.0324 eV
Barrier energy hbar*omega, zigzag: 0.0115 eV
Current change by barrier transmission, armchair: 0.33 %
Current change by barrier transmission, zigzag: 0.04 %
Rough armchair mobility: 150 cm2/Vs
Diffusion coefficient: 15.40 cm2/s
Velocity dJ/dn+, armchair: 3.042e+07 cm/s
Backscattering mean free path: 10.12 nm
Transmission with scattering, one mean free path, no return past ell: 0.669 (no unit)
Current at that transmission, same level, armchair: 2.125 mA/um
Mean velocity at that transmission, equal stream speeds: 1.119e+07 cm/s
PASS
```
